# Porous-Silicon Lattice Expansion from the 004 X-ray Peak Separation: verification in Python

```python
"""Porous silicon on (001) silicon: lattice expansion from the 004 peak separation.

Result under test:
    m = sin(theta_B)/sin(theta_B - dtheta) - 1,   f = m (1 - nu)/(1 + nu)
theta_B : substrate Bragg angle; dtheta : substrate minus layer Bragg angle
m : (a_perp - a_s)/a_s, perpendicular strain relative to the substrate
f : (a_r - a_s)/a_s, expansion of the layer when free of stress
a_s, a_perp, a_r : substrate, layer-normal and relaxed lattice parameters
nu : Poisson ratio of the isotropic, laterally coherent layer
"""
import numpy as np
import sympy as sp
from scipy.constants import physical_constants as pc
from scipy.optimize import minimize_scalar

arcsec = np.pi / (180 * 3600)

# Inputs; the Cu K-alpha1 line is 1537.400 copper x units by definition.
x_unit_name = "Copper x unit" if "Copper x unit" in pc else "Cu x unit"
wavelength = 1537.400 * pc[x_unit_name][0]
a_s = pc["lattice parameter of silicon"][0]
separation = 140.0                 # arcsec, on the rocking-angle axis
nu = 0.10
porosity = 0.5                     # rough typical values from here on
young_layer = 30e9                 # Pa
h_layer, h_wafer = 10e-6, 500e-6   # m
miscut = np.radians(0.5)
footprint = 1e-3                   # m
C11, C12, C44 = 166e9, 64e9, 80e9  # Pa, dense silicon

# Main result
theta_B = np.arcsin(wavelength / (2 * a_s / 4))
cot_B = 1 / np.tan(theta_B)


def perpendicular_strain(sep_arcsec):
    return np.sin(theta_B) / np.sin(theta_B - sep_arcsec * arcsec) - 1


def relaxed_expansion(m_value, poisson):
    return m_value * (1 - poisson) / (1 + poisson)


dtheta = separation * arcsec
m = perpendicular_strain(separation)
m_linear = dtheta * cot_B
f = relaxed_expansion(m, nu)
a_perp = a_s * (1 + m)
a_r = a_s * (1 + f)
e_par = (a_s - a_r) / a_r
e_zz = (a_perp - a_r) / a_r
stress = young_layer / (1 - nu) * e_par

# Expansion of the exact Bragg ratio to second order
m_second = m_linear + (0.5 + cot_B**2) * dtheta**2
assert abs(m - m_second) < 3e-9

# Elastic relation from minimizing the isotropic energy at fixed in-plane strain
F, N, E, Z = sp.symbols("F N E Z", positive=True)
lame = E * N / ((1 + N) * (1 - 2 * N))
shear = E / (2 * (1 + N))
in_plane = 1 / (1 + F) - 1
energy = lame / 2 * (2 * in_plane + Z)**2 + shear * (2 * in_plane**2 + Z**2)
z_min = sp.solve(sp.diff(energy, Z), Z, check=False)[0]
m_energy = sp.simplify((1 + F) * (1 + z_min) - 1)
assert sp.simplify(m_energy - F * (1 + N) / (1 - N)) == 0
z_number = float(z_min.subs({F: f, N: nu, E: 1}))
assert abs(z_number - e_zz) < 1e-12

# Forward road: relaxed lattice -> elastic minimum -> waves summed over planes


def stack_peak(spacing, planes=20000):
    """Angle of strongest reflection, in arcsec from theta_B."""
    depth = spacing * np.arange(planes)

    def minus_intensity(offset):
        q = 4 * np.pi * np.sin(theta_B + offset * arcsec) / wavelength
        return -abs(np.exp(1j * q * depth).sum() / planes)**2

    grid = np.arange(-300.0, 301.0, 1.0)
    best = grid[np.argmin([minus_intensity(g) for g in grid])]
    found = minimize_scalar(minus_intensity, bounds=(best - 1.5, best + 1.5),
                            method="bounded", options={"xatol": 1e-6})
    return found.x


layer_spacing = a_r * (1 + z_number) / 4
simulated = stack_peak(a_s / 4) - stack_peak(layer_spacing)
assert abs(simulated - separation) < 1e-3

# Cubic (001) layer: Poisson ratio from the compliance, biaxial factor from stress
stiffness = np.diag([C11 - C12] * 3 + [C44] * 3)
stiffness[:3, :3] += C12
compliance = np.linalg.inv(stiffness)
nu_dense = -compliance[0, 1] / compliance[0, 0]
biaxial = compliance @ np.array([1.0, 1.0, 0, 0, 0, 0])
k_wafer = -biaxial[2] / biaxial[0]
assert abs(nu_dense - C12 / (C11 + C12)) < 1e-12
assert abs(k_wafer - 2 * C12 / C11) < 1e-12
assert abs(1 + k_wafer - (1 + nu_dense) / (1 - nu_dense)) < 1e-12

# Sensitivity to the Poisson ratio
step = 1e-5
slope = (relaxed_expansion(m, nu + step)
         - relaxed_expansion(m, nu - step)) / (2 * step)
slope_formula = -2 * m / (1 + nu)**2
assert abs(slope / slope_formula - 1) < 1e-6

# Refraction: Snell's law at the surface and Bragg's law inside the medium
electron_density = 8 * 14 / a_s**3
delta = (pc["classical electron radius"][0] * wavelength**2
         * electron_density / (2 * np.pi))


def outside_angle(spacing, decrement):
    index = 1 - decrement
    sin_inside = wavelength / index / (2 * spacing)
    return np.arccos(index * np.sqrt(1 - sin_inside**2))


shift_wafer = (outside_angle(a_s / 4, delta) - theta_B) / arcsec
apparent = (outside_angle(a_s / 4, delta)
            - outside_angle(a_perp / 4, delta * (1 - porosity))) / arcsec
extra_refraction = apparent - separation
shift_formula = 2 * delta / np.sin(2 * theta_B) / arcsec
assert abs(shift_wafer / shift_formula - 1) < 1e-3
assert abs(extra_refraction / (porosity * shift_formula) - 1) < 1e-2
f_refraction = relaxed_expansion(
    perpendicular_strain(separation - extra_refraction), nu)

# Wafer bending: force and moment balance, height measured from wafer mid-plane
M_layer = young_layer / (1 - nu)
M_wafer = 1 / biaxial[0]
z0, z1 = h_wafer / 2, h_wafer / 2 + h_layer
I0, I1, I2 = [(z1**p - z0**p) / p for p in (1, 2, 3)]
balance = np.array([[M_wafer * h_wafer + M_layer * I0, M_layer * I1],
                    [M_layer * I1, M_wafer * h_wafer**3 / 12 + M_layer * I2]])
mean_strain, curvature = np.linalg.solve(
    balance, M_layer * f * np.array([I0, I1]))
interface_strain = mean_strain + curvature * z0
radius = 1 / curvature
radius_thin = M_wafer * h_wafer**2 / (6 * M_layer * f * h_layer)
strain_thin = 4 * M_layer * f * h_layer / (M_wafer * h_wafer)
assert abs(radius / radius_thin - 1) < 0.05       # thin-layer limit, h ratio 0.02
assert abs(interface_strain / strain_thin - 1) < 0.05
k_layer = 2 * nu / (1 - nu)
e_par_bent = (a_s * (1 + interface_strain) - a_r) / a_r
m_bent = (a_r * (1 - k_layer * e_par_bent)
          / (a_s * (1 - k_wafer * interface_strain)) - 1)
dm_bending = m_bent - m
assert abs(dm_bending / ((k_wafer - k_layer) * interface_strain) - 1) < 0.01
bend_broadening = footprint / radius / arcsec

# Miscut: a coherent layer stretched along the surface normal tilts its planes
normal = np.array([np.sin(miscut), 0.0, np.cos(miscut)])
deformation = np.eye(3) + m * np.outer(normal, normal)
G_layer = np.linalg.inv(deformation).T @ np.array([0.0, 0.0, 1.0])
tilt = abs(np.arctan2(G_layer[0], G_layer[2])) / arcsec
assert abs(tilt / (m * miscut / arcsec) - 1) < 0.01

# Finite thickness: first zero of the summed waves lies one width from the peak
width = wavelength / (2 * h_layer * np.cos(theta_B)) / arcsec
n_planes = int(round(h_layer / (a_perp / 4)))
theta_layer = theta_B - dtheta
q_zero = 4 * np.pi * np.sin(theta_layer + width * arcsec) / wavelength
wave_sum = np.exp(1j * q_zero * a_perp / 4 * np.arange(n_planes)).sum()
assert abs(wave_sum) / n_planes < 0.01

f_two_theta = relaxed_expansion(perpendicular_strain(separation / 2), nu)
assert 0.49 < f_two_theta / f < 0.51

print(f"wavelength, Cu K-alpha1: {wavelength*1e9:.6f} nm")
print(f"substrate lattice parameter a_s: {a_s*1e9:.6f} nm")
print(f"004 plane spacing of substrate: {a_s/4*1e9:.6f} nm")
print(f"peak separation: {separation:.0f} arcsec")
print(f"peak separation: {dtheta:.4e} rad")
print(f"Poisson ratio of layer: {nu:.2f}")
print(f"sin theta_B: {np.sin(theta_B):.5f}")
print(f"Bragg angle theta_B: {np.degrees(theta_B):.3f} degree")
print(f"cot theta_B: {cot_B:.4f}")
print(f"perpendicular strain m, linear: {m_linear:.4e}")
print(f"perpendicular strain m, exact Bragg ratio: {m:.4e}")
print(f"linear formula error: {100*(m_linear/m-1):.2f} %")
print(f"factor (1-nu)/(1+nu): {(1-nu)/(1+nu):.4f}")
print(f"relaxed expansion f: {f:.4e}")
print(f"relaxed expansion f: {100*f:.4f} %")
print(f"excess of m over f: {100*(m/f-1):.1f} %")
print(f"layer parameter along normal a_perp: {a_perp*1e9:.6f} nm")
print(f"relaxed layer parameter a_r: {a_r*1e9:.6f} nm")
print(f"elastic in-plane strain of layer: {e_par:.4e}")
print(f"elastic normal strain of layer: {e_zz:.4e}")
print(f"separation from summed plane waves: {simulated:.4f} arcsec")
print(f"f if 140 arcsec were read in 2theta: {f_two_theta:.4e}")
print(f"change of f per arcsec of separation: {f/separation:.2e}")
print(f"df/dnu: {slope:.3e}")
for trial in (0.05, 0.15, nu_dense):
    print(f"f for nu = {trial:.3f}: {relaxed_expansion(m, trial):.3e}")
print(f"dense Si C11, C12, C44 (rough): {C11/1e9:.0f}, {C12/1e9:.0f}, "
      f"{C44/1e9:.0f} GPa")
print(f"porosity (rough): {porosity:.2f}")
print(f"layer Young modulus (rough): {young_layer/1e9:.0f} GPa")
print(f"layer thickness: {h_layer*1e6:.0f} um")
print(f"wafer thickness: {h_wafer*1e6:.0f} um")
print(f"in-plane stress of layer: {stress/1e6:.1f} MPa")
print(f"refractive decrement delta, dense Si: {delta:.3e}")
print(f"refraction shift of substrate peak: {shift_wafer:.2f} arcsec")
print(f"refraction part of separation: {extra_refraction:.2f} arcsec")
print(f"f corrected for refraction: {f_refraction:.3e}")
print(f"refraction change of f: {100*(f_refraction/f-1):.2f} %")
print(f"wafer bending radius: {radius:.1f} m")
print(f"substrate strain at interface: {interface_strain:.2e}")
print(f"k of substrate, k of layer: {k_wafer:.3f}, {k_layer:.3f}")
print(f"bending change of apparent m: {dm_bending:.2e}")
print(f"bending change relative to m: {100*dm_bending/m:.2f} %")
print(f"beam footprint: {footprint*1e3:.0f} mm")
print(f"bending spread over footprint: {bend_broadening:.1f} arcsec")
print(f"wafer miscut: {np.degrees(miscut):.1f} degree")
print(f"layer tilt from miscut: {tilt:.2f} arcsec")
print(f"tilt relative to separation: {100*tilt/separation:.2f} %")
print(f"layer peak width from thickness: {width:.2f} arcsec")
print("done: every assertion held")
```

Printed output:

```
wavelength, Cu K-alpha1: 0.154059 nm
substrate lattice parameter a_s: 0.543102 nm
004 plane spacing of substrate: 0.135776 nm
peak separation: 140 arcsec
peak separation: 6.7874e-04 rad
Poisson ratio of layer: 0.10
sin theta_B: 0.56733
Bragg angle theta_B: 34.564 degree
cot theta_B: 1.4515
perpendicular strain m, linear: 9.8520e-04
perpendicular strain m, exact Bragg ratio: 9.8640e-04
linear formula error: -0.12 %
factor (1-nu)/(1+nu): 0.8182
relaxed expansion f: 8.0706e-04
relaxed expansion f: 0.0807 %
excess of m over f: 22.2 %
layer parameter along normal a_perp: 0.543638 nm
relaxed layer parameter a_r: 0.543540 nm
elastic in-plane strain of layer: -8.0641e-04
elastic normal strain of layer: 1.7920e-04
separation from summed plane waves: 140.0000 arcsec
f if 140 arcsec were read in 2theta: 4.0328e-04
change of f per arcsec of separation: 5.76e-06
df/dnu: -1.630e-03
f for nu = 0.050: 8.925e-04
f for nu = 0.150: 7.291e-04
f for nu = 0.278: 5.569e-04
dense Si C11, C12, C44 (rough): 166, 64, 80 GPa
porosity (rough): 0.50
layer Young modulus (rough): 30 GPa
layer thickness: 10 um
wafer thickness: 500 um
in-plane stress of layer: -26.9 MPa
refractive decrement delta, dense Si: 7.442e-06
refraction shift of substrate peak: 3.29 arcsec
refraction part of separation: 1.64 arcsec
f corrected for refraction: 7.976e-04
refraction change of f: -1.17 %
wafer bending radius: 27.8 m
substrate strain at interface: 1.19e-05
k of substrate, k of layer: 0.771, 0.222
bending change of apparent m: 6.55e-06
bending change relative to m: 0.66 %
beam footprint: 1 mm
bending spread over footprint: 7.4 arcsec
wafer miscut: 0.5 degree
layer tilt from miscut: 1.78 arcsec
tilt relative to separation: 1.27 %
layer peak width from thickness: 1.93 arcsec
done: every assertion held
```
